# Truncated spherical-harmonic kernel and Gibbs overshoot of a hemisphere step: a numerical check

```python
"""
Truncated reproducing kernel on the unit sphere and the hemisphere step.
Result under test:
  K_L(x) = sum_{l<=L} (2l+1) P_l(x)/(4 pi)
         = (L+1) (P_{L+1}(x) - P_L(x)) / (4 pi (x-1)),   x = cos(gamma)
  K_L/K_L(1) -> 2 J1(z)/z with z = (L+1) gamma,
  and for a unit step at the equator (odd L, M = L + 3/2) the edge maximum is
  1/2 + Si(pi)/pi + 5/(12 M^2) at latitude (pi/M) (1 + 3/(8 M^2)),
  both up to relative corrections of order 1/M^4.
Symbols: L = highest degree kept, gamma = angle between two directions,
delta = latitude, R = sphere radius, V0 = height of the potential step.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre, gammaln, j1, jn_zeros, lpmv, sici


def kernel_sum(L, x):
    return leg.legval(x, 2 * np.arange(L + 1) + 1) / (4 * np.pi)


def kernel_closed(L, x):
    diff = eval_legendre(L + 1, x) - eval_legendre(L, x)
    return (L + 1) * diff / (4 * np.pi * (x - 1))


def kernel_harmonics(L, x1, x2, dphi):
    """Explicit sum over l and m of Y_lm(1) Y_lm(2)*."""
    total = 0.0
    for l in range(L + 1):
        for m in range(l + 1):
            weight = (2 * l + 1) / (4 * np.pi) * (1 if m == 0 else 2)
            weight *= np.exp(gammaln(l - m + 1) - gammaln(l + m + 1))
            total += (weight * lpmv(m, l, x1) * lpmv(m, l, x2)
                      * np.cos(m * dphi))
    return total


def relative_kernel(L, gamma):
    return kernel_sum(L, np.cos(gamma)) * 4 * np.pi / (L + 1) ** 2


def bessel_kernel(z):
    return 2 * j1(z) / z


def half_angle(L, level):
    return brentq(lambda g: relative_kernel(L, g) - level,
                  1e-6, 3.8 / (L + 1), xtol=1e-13)


def step_coefficients(L):
    """Legendre coefficients of the unit step by quadrature on [0, 1]."""
    t, w = leg.leggauss(L // 2 + 10)
    x, w = (t + 1) / 2, w / 2
    return np.array([(2 * l + 1) / 2 * np.sum(w * eval_legendre(l, x))
                     for l in range(L + 1)])


def edge_maximum(L):
    """Latitude and height of the first maximum north of the equator."""
    c = step_coefficients(L)
    slope = leg.legder(c)
    guess = np.pi / (L + 1.5)
    delta = brentq(lambda d: leg.legval(np.sin(d), slope),
                   0.6 * guess, 1.4 * guess, xtol=1e-14)
    return delta, leg.legval(np.sin(delta), c)


def hemisphere_integral(kernel, x0):
    """Integrate kernel(n.n') over the northern hemisphere of n'."""
    t, w = leg.leggauss(40)
    x, w = (t + 1) / 2, w / 2
    phi = 2 * np.pi * (np.arange(64) + 0.5) / 64
    cosine = (x0 * x[:, None] + np.sqrt(1 - x0 ** 2)
              * np.sqrt(1 - x[:, None] ** 2) * np.cos(phi))
    return np.sum(w[:, None] * kernel(cosine)) * 2 * np.pi / 64


# Closed kernel against the definition, its normalization and its antipode
L = 15
N = L + 1
for x1, x2, dphi in [(0.3, -0.5, 0.7), (0.8, 0.6, 2.1), (-0.2, 0.1, 0.2)]:
    cosine = x1 * x2 + np.sqrt((1 - x1**2) * (1 - x2**2)) * np.cos(dphi)
    assert abs(kernel_harmonics(L, x1, x2, dphi)
               - kernel_closed(L, cosine)) < 1e-9
nodes, weights = leg.leggauss(30)
assert abs(2 * np.pi * weights @ kernel_closed(L, nodes) - 1) < 1e-10
assert abs(2 * np.pi * weights @ kernel_closed(L, nodes) ** 2
           - N ** 2 / (4 * np.pi)) < 1e-8
for degree in (14, 15):
    assert abs(relative_kernel(degree, np.pi)
               - (-1) ** degree / (degree + 1)) < 1e-11

# Finite product series for the relative kernel
gamma_test = 0.45
s = np.sin(gamma_test / 2) ** 2
term, series = 1.0, 1.0
for j in range(1, L + 1):
    term *= -s * (N ** 2 - j ** 2) / (j * (j + 1))
    series += term
assert abs(series - relative_kernel(L, gamma_test)) < 1e-10

# Width and side lobes in the Bessel limit
z_half = brentq(lambda z: bessel_kernel(z) - 0.5, 1, 3)
z_zero = jn_zeros(1, 3)
z_lobe = jn_zeros(2, 2)
width_error = [abs((n + 1) * half_angle(n, 0.5) - z_half) for n in (49, 99)]
assert width_error[1] < 1e-3
assert abs(width_error[0] / width_error[1] - 4) < 0.05


def side_lobe(degree, index):
    sign = 1 if index == 0 else -1
    found = minimize_scalar(lambda g: sign * relative_kernel(degree, g),
                            bounds=(z_zero[index] / (degree + 1),
                                    z_zero[index + 1] / (degree + 1)),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, sign * found.fun


for index in (0, 1):
    place, height = side_lobe(99, index)
    assert abs(height - bessel_kernel(z_lobe[index])) < 5e-4
    assert abs(100 * place - z_lobe[index]) < 0.02

# Oscillating form away from the poles; the neglected part is of order 1/L
big = 200
g = np.linspace(0.5, 2.6, 500)
envelope = np.sqrt(2 / (np.pi * (big + 1) * np.sin(g))) / (
    (big + 1) * np.sin(g / 2))
wave = envelope * np.sin((big + 1) * g - np.pi / 4)
assert np.max(abs(relative_kernel(big, g) - wave) / envelope) < 0.02

# Truncated step: direct hemisphere integral, coefficients and slope
coef = step_coefficients(L)
for x0 in (-0.63, 0.11, 0.47, 0.83):
    direct = hemisphere_integral(lambda c: kernel_closed(L, c), x0)
    assert abs(direct - leg.legval(x0, coef)) < 1e-9
for l in range(1, L + 1):
    formula = (eval_legendre(l - 1, 0.0) - eval_legendre(l + 1, 0.0)) / 2
    assert abs(coef[l] - formula) < 1e-12
x = np.linspace(0.03, 0.97, 60)
unit = np.zeros(L + 1)
unit[L] = 1
slope_closed = L / 2 * eval_legendre(L - 1, 0.0) * (
    eval_legendre(L, x) / x + leg.legval(x, leg.legder(unit)) / (L + 1))
assert np.max(abs(slope_closed - leg.legval(x, leg.legder(coef)))) < 1e-9

# Edge profile, limiting overshoot and its finite-L corrections
gibbs = 0.5 + sici(np.pi)[0] / np.pi
big = 161
M_big = big + 1.5
coef_big = step_coefficients(big)
z = np.linspace(0.0, 12.0, 300)
profile = leg.legval(np.sin(z / M_big), coef_big)
assert np.max(abs(profile - 0.5 - sici(z)[0] / np.pi)) < 2e-4
delta_big, peak_big = edge_maximum(big)
height_coefficient = (peak_big - gibbs) * M_big ** 2
place_coefficient = (delta_big * M_big / np.pi - 1) * M_big ** 2
assert abs(height_coefficient - 5 / 12) < 0.01 * 5 / 12
assert abs(place_coefficient - 3 / 8) < 0.01 * 3 / 8

# Polar error: exact value, decay law, and competition with the edge
pole_wins = []
for degree in range(3, 62, 2):
    c = step_coefficients(degree)
    pole = leg.legval(1.0, c)
    exact = 1 - (eval_legendre(degree, 0.0)
                 + eval_legendre(degree + 1, 0.0)) / 2
    assert abs(pole - exact) < 1e-11
    if pole > edge_maximum(degree)[1]:
        pole_wins.append(degree)
assert pole_wins == [5, 9, 13, 17]
pole_big = leg.legval(1.0, coef_big)
assert abs(abs(pole_big - 1) * np.sqrt(2 * np.pi * (big + 1)) - 1) < 0.01

# Nonnegative kernel of degree 14: no overshoot, but a wider peak than K_15
L_half = 7
peak_half = (L_half + 1) ** 2 / (4 * np.pi)
smooth = np.array([hemisphere_integral(
    lambda c: kernel_sum(L_half, c) ** 2 / peak_half, np.cos(t))
    for t in np.linspace(0, np.pi, 181)])
assert smooth.max() <= 1 + 1e-12 and smooth.min() >= -1e-12
width_positive = 2 * half_angle(L_half, 1 / np.sqrt(2))
width = 2 * half_angle(L, 0.5)
assert width_positive > width

# Worked example: electron on a sphere with a hemisphere step potential
R = 5.0
V0 = 1.0
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
cutoff = hartree * L * (L + 1) / (2 * (R / bohr) ** 2)
first_zero = brentq(lambda a: relative_kernel(L, a), 3 / N, 4.5 / N)
lobe1, lobe2 = side_lobe(L, 0), side_lobe(L, 1)
delta_edge, peak_edge = edge_maximum(L)
latitude = np.linspace(-np.pi / 2, np.pi / 2, 20001)
potential = V0 * leg.legval(np.sin(latitude), coef)
M = L + 1.5
estimate = gibbs + 5 / (12 * M ** 2)
c13 = step_coefficients(13)

print(f"sphere radius R = {R:.1f} angstrom")
print(f"step height V0 = {V0:.1f} eV")
print(f"highest degree L = {L}")
print(f"kinetic energy at cutoff = {cutoff:.3f} eV")
print(f"kernel peak per area = {N**2/(4*np.pi*R**2):.4f} angstrom^-2")
print(f"Bessel half-maximum z = {z_half:.5f} (dimensionless)")
print(f"Bessel full width in z = {2*z_half:.5f} (dimensionless)")
print(f"Bessel first zero z = {z_zero[0]:.5f} (dimensionless)")
for i in (0, 1):
    print(f"Bessel side lobe {i+1}: z = {z_lobe[i]:.5f}, "
          f"relative height = {bessel_kernel(z_lobe[i]):.5f}")
print(f"kernel full width at half maximum, L=15 = {width:.5f} rad")
print(f"same width as arc = {R*width:.4f} angstrom")
print(f"Bessel estimate of arc width = {R*2*z_half/N:.4f} angstrom")
print(f"first kernel zero, arc from centre = {R*first_zero:.4f} angstrom")
for i, lobe in enumerate((lobe1, lobe2)):
    print(f"side lobe {i+1}, L=15: arc = {R*lobe[0]:.4f} angstrom, "
          f"relative height = {lobe[1]:.5f}")
print(f"relative kernel at antipode = {relative_kernel(L, np.pi):.5f}")
print(f"limiting edge maximum of unit step = {gibbs:.6f}")
print(f"limiting overshoot = {100*(gibbs-1):.4f} percent of jump")
print(f"edge maximum, L=15 = {V0*peak_edge:.6f} eV")
print(f"edge maximum from corrected formula = {V0*estimate:.6f} eV")
print(f"edge overshoot, L=15 = {V0*(peak_edge-1):.6f} eV")
print(f"edge maximum, arc from equator = {R*delta_edge:.4f} angstrom")
print(f"leading estimate pi R/(L+3/2) = {R*np.pi/M:.4f} angstrom")
print(f"highest potential on sphere, L=15 = {potential.max():.6f} eV")
print(f"lowest potential on sphere, L=15 = {potential.min():.6f} eV")
print(f"potential at north pole, L=15 = {V0*leg.legval(1.0, coef):.6f} eV")
print(f"potential at north pole, L=13 = {V0*leg.legval(1.0, c13):.6f} eV")
print(f"edge maximum, L=13 = {V0*edge_maximum(13)[1]:.6f} eV")
print(f"odd L from 3 to 61 with pole above edge maximum: {pole_wins}")
print(f"edge maximum of unit step, L=161 = {peak_big:.6f}")
print(f"height correction times M^2, L=161 = {height_coefficient:.5f}")
print(f"position correction times M^2, L=161 = {place_coefficient:.5f}")
print(f"nonnegative kernel: arc width = {R*width_positive:.4f} angstrom")
print(f"nonnegative kernel: highest potential = {V0*smooth.max():.6f} eV")
print(f"nonnegative kernel: lowest potential = {V0*smooth.min():.6f} eV")
print("finished without a failed check")
```

Printed output:

```
sphere radius R = 5.0 angstrom
step height V0 = 1.0 eV
highest degree L = 15
kinetic energy at cutoff = 36.576 eV
kernel peak per area = 0.8149 angstrom^-2
Bessel half-maximum z = 2.21509 (dimensionless)
Bessel full width in z = 4.43018 (dimensionless)
Bessel first zero z = 3.83171 (dimensionless)
Bessel side lobe 1: z = 5.13562, relative height = -0.13228
Bessel side lobe 2: z = 8.41724, relative height = 0.06448
kernel full width at half maximum, L=15 = 0.27730 rad
same width as arc = 1.3865 angstrom
Bessel estimate of arc width = 1.3844 angstrom
first kernel zero, arc from centre = 1.1974 angstrom
side lobe 1, L=15: arc = 1.6065 angstrom, relative height = -0.13400
side lobe 2, L=15: arc = 2.6330 angstrom, relative height = 0.06677
relative kernel at antipode = -0.06250
limiting edge maximum of unit step = 1.089490
limiting overshoot = 8.9490 percent of jump
edge maximum, L=15 = 1.091038 eV
edge maximum from corrected formula = 1.091020 eV
edge overshoot, L=15 = 0.091038 eV
edge maximum, arc from equator = 0.9533 angstrom
leading estimate pi R/(L+3/2) = 0.9520 angstrom
highest potential on sphere, L=15 = 1.091038 eV
lowest potential on sphere, L=15 = -0.091038 eV
potential at north pole, L=15 = 0.901810 eV
potential at north pole, L=13 = 1.104736 eV
edge maximum, L=13 = 1.091501 eV
odd L from 3 to 61 with pole above edge maximum: [5, 9, 13, 17]
edge maximum of unit step, L=161 = 1.089506
height correction times M^2, L=161 = 0.41671
position correction times M^2, L=161 = 0.37505
nonnegative kernel: arc width = 2.0345 angstrom
nonnegative kernel: highest potential = 0.962616 eV
nonnegative kernel: lowest potential = 0.037384 eV
finished without a failed check
```
